\section*{Cubic Dresselhaus Spin Splitting of the Zincblende Conduction Band}

\section{Spin splitting without a magnetic field}

An electron in the conduction band of a zincblende semiconductor moves through a crystal whose two atoms per cell are different. No magnetic field is applied, yet for most directions of motion its two spin states have different energies. Time reversal does not forbid this: it relates a state at $\mathbf k$ to one of opposite spin at $-\mathbf k$. Two spin states at the same $\mathbf k$ must be degenerate if inversion is also a symmetry, and zincblende lacks inversion. The questions are how the splitting depends on $\mathbf k$, and for which directions it vanishes.

Let $x,y,z$ be the cube axes, with an anion at the origin and one of its four cation neighbours along $[111]$. The point group is $T_d$, the 24 operations that carry a regular tetrahedron into itself. We consider a conduction-band minimum at $\Gamma$ ($\mathbf k=0$), formed by an $s$-like orbital with two spin states and separated in energy from all other bands. The crystal is unstrained and free of applied fields.

\section{The effective Hamiltonian and its symmetries}

Near $\Gamma$, the coupling to other bands can be removed order by order in $\mathbf k$. This leaves a smooth $2\times2$ Hamiltonian in the basis of the two states at $\Gamma$. Any Hermitian $2\times2$ matrix is a real combination of the unit matrix and the Pauli matrices, so
\begin{equation}
H(\mathbf k)=E_0(\mathbf k)+\mathbf B(\mathbf k)\cdot\boldsymbol\sigma .
\label{eq:H}
\end{equation}
Here $\mathbf B$ is an energy that acts on the spin as a $\mathbf k$-dependent magnetic field would.

Time reversal changes $\mathbf k$ to $-\mathbf k$ and $\boldsymbol\sigma$ to $-\boldsymbol\sigma$. Invariance therefore requires $E_0(\mathbf k)-\mathbf B(\mathbf k)\cdot\boldsymbol\sigma=E_0(-\mathbf k)+\mathbf B(-\mathbf k)\cdot\boldsymbol\sigma$, or
\begin{equation}
E_0(-\mathbf k)=E_0(\mathbf k),\qquad
\mathbf B(-\mathbf k)=-\mathbf B(\mathbf k).
\label{eq:TR}
\end{equation}
The spin term contains odd powers of $\mathbf k$. The product $k_xk_yk_z$, which is invariant under $T_d$, is odd and so cannot appear in $E_0$.

Now let $R$ be the $3\times3$ matrix of an operation in $T_d$. The wave vector is a polar vector, $\mathbf k\to R\mathbf k$. Spin is an axial vector: inversion leaves it unchanged, so an improper operation acts on it through its rotational part, $\det(R)R$. Since the orbital is $s$-like, the doublet transforms as a spin one-half, and invariance of $H$ gives
\begin{equation}
\mathbf B(R\mathbf k)=\det(R)\,R\,\mathbf B(\mathbf k).
\label{eq:cov}
\end{equation}
The group $T_d$ is generated by the twofold rotations about the cube axes, a threefold rotation about $[111]$, and the mirror that exchanges $y$ and $z$. Imposing (\ref{eq:cov}) for these operations is sufficient.

\section{Construction of the invariant}

\subsection{Twofold rotations}

The twofold rotations about $x$, $y$ and $z$ have determinant $+1$. The $x$ component of (\ref{eq:cov}) gives, in turn,
\begin{align}
B_x(k_x,-k_y,-k_z)&=B_x(\mathbf k),\nonumber\\
B_x(-k_x,k_y,-k_z)&=-B_x(\mathbf k),\nonumber\\
B_x(-k_x,-k_y,k_z)&=-B_x(\mathbf k).
\label{eq:C2}
\end{align}
A monomial $k_x^ak_y^bk_z^c$ satisfies these conditions if $b+c$ is even while $a+c$ and $a+b$ are odd. By (\ref{eq:TR}), $a+b+c$ is odd. Hence $a$ is odd, and $b$ and $c$ are even.

\subsection{The linear term vanishes}

At first order this leaves $B_x=\alpha k_x$. The mirror $y\leftrightarrow z$ has determinant $-1$ and leaves the $x$ component of a polar vector unchanged, so (\ref{eq:cov}) requires
\begin{equation}
B_x(k_x,k_z,k_y)=-B_x(k_x,k_y,k_z).
\label{eq:mirror}
\end{equation}
For the linear term this reads $\alpha k_x=-\alpha k_x$, so $\alpha=0$. The threefold rotation carries this result to $B_y$ and $B_z$.

\subsection{The cubic term}

At third order the allowed monomials give
\begin{equation}
B_x=c_1k_x^3+c_2k_xk_y^2+c_3k_xk_z^2 .
\end{equation}
Equation (\ref{eq:mirror}) becomes
\begin{equation}
c_1k_x^3+c_2k_xk_z^2+c_3k_xk_y^2
=-c_1k_x^3-c_2k_xk_y^2-c_3k_xk_z^2 .
\end{equation}
Comparing coefficients gives $c_1=0$ and $c_3=-c_2$. With $c_2=\gamma$,
\begin{equation}
B_x=\gamma k_x(k_y^2-k_z^2).
\end{equation}
The threefold rotation $(x,y,z)\to(y,z,x)$ has determinant $+1$. The first two components of (\ref{eq:cov}) are then
\begin{align}
B_y(\mathbf k)&=B_x(k_y,k_z,k_x)=\gamma k_y(k_z^2-k_x^2),\nonumber\\
B_z(\mathbf k)&=B_y(k_y,k_z,k_x)=\gamma k_z(k_x^2-k_y^2).
\end{align}
The lowest-order spin Hamiltonian is therefore
\begin{equation}
H_D=\gamma\,\boldsymbol\kappa\cdot\boldsymbol\sigma,\qquad
\boldsymbol\kappa=
\begin{pmatrix}
k_x(k_y^2-k_z^2)\\ k_y(k_z^2-k_x^2)\\ k_z(k_x^2-k_y^2)
\end{pmatrix}.
\label{eq:HD}
\end{equation}
One coefficient remains, and symmetry does not fix its value. Averaging a general polynomial field over all 24 operations gives the same count: no spin invariant at first order and one at third.

At fifth order the same parity and mirror rules allow two terms in $B_x$, namely $k_x^3(k_y^2-k_z^2)$ and $k_x(k_y^4-k_z^4)$. They are the first corrections to (\ref{eq:HD}).

\section{Size and direction of the splitting}

The components of $\boldsymbol\kappa$ are numbers, so $(\boldsymbol\kappa\cdot\boldsymbol\sigma)^2=|\boldsymbol\kappa|^2$. The matrix $\boldsymbol\kappa\cdot\boldsymbol\sigma$ is traceless, hence its eigenvalues are $\pm|\boldsymbol\kappa|$, and
\begin{equation}
\Delta E=2|\gamma|\,|\boldsymbol\kappa| .
\label{eq:split}
\end{equation}
To write the magnitude explicitly, expand the squares:
\begin{align}
|\boldsymbol\kappa|^2
&=k_x^2(k_y^4+k_z^4)+k_y^2(k_z^4+k_x^4)
 +k_z^2(k_x^4+k_y^4)-6k_x^2k_y^2k_z^2\nonumber\\
&=k^2(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)
 -9k_x^2k_y^2k_z^2 .
\label{eq:mag}
\end{align}
The second line follows because the product of $k^2$ with the bracket contains all the terms of type $k_x^4k_y^2$, plus $3k_x^2k_y^2k_z^2$.

\subsection{The three directions}

Along $[100]$, $k_y=k_z=0$, and each component of $\boldsymbol\kappa$ is zero. Along $[111]$, $k_x^2=k_y^2=k_z^2$, and each bracket in (\ref{eq:HD}) is zero. Along $[110]$, $k_x=k_y=k/\sqrt2$ and $k_z=0$, so
\begin{equation}
\boldsymbol\kappa=\frac{k^3}{2\sqrt2}(1,-1,0),\qquad
|\boldsymbol\kappa|=\frac{k^3}{2},\qquad
\Delta E_{[110]}=|\gamma|k^3 .
\label{eq:110}
\end{equation}
This is nonzero when $\gamma\neq0$. The spin axis is $[1\bar10]$, perpendicular to the motion. The factor 2 in (\ref{eq:split}) has cancelled the one half in $|\boldsymbol\kappa|$.

There are no other directions with $\boldsymbol\kappa=0$. If all three components of $\mathbf k$ are nonzero, the brackets must vanish, which gives a $\langle111\rangle$ direction. If $k_x=0$, the remaining conditions are $k_yk_z^2=0$ and $k_zk_y^2=0$, so a second component vanishes and $\mathbf k$ lies along a cube axis. The other cases follow by cyclic exchange.

\subsection{Behaviour near the zeros}

The splitting disappears on lines and returns linearly beside them. Near $[100]$, take $\mathbf k=(k,q_y,q_z)$ with small $q_y,q_z$. To first order,
\begin{equation}
\boldsymbol\kappa\simeq k^2(0,-q_y,q_z),\qquad
\Delta E\simeq2|\gamma|k^2q,
\end{equation}
where $q=(q_y^2+q_z^2)^{1/2}$. Near $[111]$, write $\mathbf k=k\mathbf n+\mathbf q$ with $\mathbf n=(1,1,1)/\sqrt3$ and $\mathbf q\perp\mathbf n$. Since $k_y^2-k_z^2\simeq(2k/\sqrt3)(q_y-q_z)$ and its prefactor is $k/\sqrt3$,
\begin{equation}
\boldsymbol\kappa\simeq\frac{2k^2}{3}
(q_y-q_z,\,q_z-q_x,\,q_x-q_y)
=-\frac{2k^2}{\sqrt3}\,\mathbf n\times\mathbf q .
\end{equation}
Here $\Delta E\simeq4|\gamma|k^2q/\sqrt3$. A beam of electrons with a finite angular spread about either axis therefore has a finite average splitting.

\subsection{Maximum and angular mean}

Let $u,v,w$ be the squared direction cosines, with $w$ the smallest and $u+v+w=1$. Equation (\ref{eq:mag}) becomes
\begin{equation}
f=\frac{|\boldsymbol\kappa|^2}{k^6}=uv(1-9w)+w(1-w).
\end{equation}
If $w\le1/9$, the inequality $uv\le(1-w)^2/4$ gives
\begin{equation}
f\le\frac14-\frac w4(7-15w+9w^2)\le\frac14 .
\end{equation}
The quadratic has negative discriminant, $225-252$, and is positive. If $1/9<w\le1/3$, the first term of $f$ is not positive, and $f\le w(1-w)\le2/9$. The maximum is thus $1/4$, reached for $w=0$ and $u=v=1/2$. At fixed $k$, the $\langle110\rangle$ directions have the largest cubic splitting.

For the mean over directions, let $g_x,g_y,g_z$ be independent normal variables of unit variance. Their length $r$ is independent of their direction $\mathbf n$. Since $\langle g_x^2g_y^2\rangle=1$ and $\langle r^4\rangle=3\cdot3+6=15$, one has $\langle n_x^2n_y^2\rangle=1/15$. Similarly $\langle r^6\rangle=45+54+6=105$ gives $\langle n_x^2n_y^2n_z^2\rangle=1/105$. Therefore
\begin{equation}
\langle f\rangle=\frac3{15}-\frac9{105}=\frac4{35},\qquad
\Delta E_{\rm rms}=2|\gamma|k^3\sqrt{\frac4{35}} .
\label{eq:rms}
\end{equation}

\section{Why the zeros survive at higher order}

The vanishing of the cubic term does not by itself exclude a fifth-order splitting along $[100]$ or $[111]$. Mirrors that leave $\mathbf k$ unchanged do. For a mirror with unit normal $\mathbf m$, $R=1-2\mathbf m\mathbf m^{T}$ and $\det R=-1$. If $R\mathbf k=\mathbf k$, equation (\ref{eq:cov}) becomes
\begin{equation}
\mathbf B=-\mathbf B+2\mathbf m(\mathbf m\cdot\mathbf B)
\quad\Longrightarrow\quad
\mathbf B=\mathbf m(\mathbf m\cdot\mathbf B).
\label{eq:normal}
\end{equation}
The field must point along the mirror normal.

A wave vector along $[100]$ lies in two mirrors of $T_d$, with normals $[01\bar1]$ and $[011]$. A field parallel to both is zero. Along $[111]$ there are three mirrors, with normals $[1\bar10]$, $[01\bar1]$ and $[\bar101]$, and again $\mathbf B=0$. No expansion in $k$ was used, so these zeros hold to every order of the effective Hamiltonian (\ref{eq:H}). Along $[110]$ the operations that preserve $\mathbf k$ are the identity and the mirror $x\leftrightarrow y$. A field along $[1\bar10]$ is allowed, in agreement with (\ref{eq:110}).

\section{What makes the coefficient nonzero}

Two ingredients are necessary. Without spin--orbit coupling, the spin can be rotated independently of the orbital motion. The Hamiltonian then commutes with every component of $\boldsymbol\sigma$, which requires $\mathbf B=0$. With inversion symmetry, (\ref{eq:cov}) for $R=-1$ gives $\mathbf B(-\mathbf k)=\mathbf B(\mathbf k)$. Together with (\ref{eq:TR}), this again gives $\mathbf B=0$.

The sign of $\gamma$ depends on the orientation of the crystal. Inverting the crystal replaces $\mathbf B(\mathbf k)$ by $\mathbf B(-\mathbf k)=-\mathbf B(\mathbf k)$, so $\gamma$ changes sign while $\Delta E$ does not. A quoted sign has a meaning when the positions of anion and cation are stated.

\section{A second case: confinement along a cube axis}

Consider a quantum well grown along $z$, with uniform $\gamma$, high symmetric barriers and one occupied subband. To first order in $H_D$, $k_z$ and $k_z^2$ are replaced by their averages in the bound state. The state is real, so $\langle k_z\rangle=0$, whereas $\langle k_z^2\rangle=Q^2>0$. Equation (\ref{eq:HD}) gives
\begin{equation}
H_D^{\rm well}=\gamma\left[k_x(k_y^2-Q^2)\sigma_x
+k_y(Q^2-k_x^2)\sigma_y\right].
\end{equation}
For in-plane wave number $k$ the splittings are
\begin{equation}
\Delta E_{[100]}=2|\gamma|Q^2k,\qquad
\Delta E_{[110]}=2|\gamma|k\left|Q^2-\frac{k^2}{2}\right| .
\end{equation}
The zero along in-plane $[100]$ is lost, because confinement has removed the full $T_d$ symmetry. For $k\ll Q$ the splitting is linear in $k$ and the same in all in-plane directions.

\section{Worked example: an n-type III--V model}

\subsection{Model and calculated coefficient}

To obtain $\gamma$ without assuming (\ref{eq:HD}), take a nearest-neighbour tight-binding crystal with one $s$ and three $p$ orbitals per atom and two spins, 16 states in all. The lattice constant is 0.565~nm. The $s$ levels are $-8.5$~eV (anion) and $-2.5$~eV (cation); the $p$ levels are 1.0 and 3.5~eV. The hoppings are $V_{ss}=-1.55$, $V_{pp\sigma}=3.0$ and $V_{pp\pi}=-0.75$~eV, with $sp$ hoppings of 1.2~eV (anion $s$ to cation $p$) and 2.6~eV (cation $s$ to anion $p$). Each atom has the spin--orbit term $(\Delta/3)\mathbf L\cdot\boldsymbol\sigma$ in its $p$ shell, with $\Delta=0.35$~eV.

The gap can be found by hand. At $\Gamma$ the four bonds add to an $ss$ coupling $4V_{ss}=-6.2$~eV and a $pp$ coupling $\frac43(V_{pp\sigma}+2V_{pp\pi})=2.0$~eV; the $sp$ terms cancel. The conduction and valence edges are
\begin{align}
E_c&=-5.5+\sqrt{3.0^2+6.2^2}=1.39\ {\rm eV},\nonumber\\
E_v&=2.25-\sqrt{1.25^2+2.0^2}+\frac{0.35}{3}=0.01\ {\rm eV},
\end{align}
so the gap is 1.38~eV. Diagonalization near $\Gamma$ gives a conduction mass of $0.129\,m_0$, with $m_0$ the free-electron mass, and
\begin{equation}
\gamma=-2.33\ {\rm meV\,nm^3}=-2.33\ {\rm eV\,\AA^3}.
\end{equation}
Halving the wave-number step changes $|\gamma|$ by a relative $3\times10^{-5}$.

The same calculation tests the derivation. In five directions away from the zeros, the coefficient of $k^3$ agrees with (\ref{eq:split}) within a relative $2.5\times10^{-7}$. Along $[100]$ and $[111]$, at $k=0.3$ and $1.0$~nm$^{-1}$, the splitting stays below $10^{-14}$~eV, the level of rounding error. It is equally small along $[110]$ at $k=0.3$~nm$^{-1}$ when spin--orbit coupling is removed, or when both atoms receive the same averaged parameters. Inverting the crystal makes $\gamma$ positive.

\subsection{Splitting at the Fermi wave number}

Let the electron density be $n=10^{18}$~cm$^{-3}=10^{-3}$~nm$^{-3}$. Ignoring the small spin splitting in the count of states,
\begin{equation}
k_F=(3\pi^2n)^{1/3}=0.309\ {\rm nm^{-1}},
\end{equation}
and (\ref{eq:110}) gives
\begin{equation}
\Delta E_{[110]}=2.33\times(0.309)^3\ {\rm meV}
\simeq0.069\ {\rm meV}.
\end{equation}
The angular rms value from (\ref{eq:rms}) is 0.047~meV; along $[100]$ and $[111]$ the splitting is zero. Full diagonalization at $k_F$ gives 0.067~meV along $[110]$, 3.0\% below the cubic law. This difference measures the fifth and higher orders.

The parabolic Fermi energy is 28.3~meV, against 27.5~meV for the full band along $[110]$. The band energy along $[111]$ is 0.24~meV below that along $[100]$ at the same $k_F$. This anisotropy exceeds the spin splitting, but it belongs to $E_0$ and does not separate the spins.

At 300~K, $k_BT=25.9$~meV and $E_F/k_BT=1.09$. The gas is not strongly degenerate, so $k_F$ sets a scale for the wave number but is not a sharp boundary of occupation. With Fermi--Dirac occupation of a parabolic band of the same mass and density, the mean of $k^3$ is about $2.4\,k_F^3$. The average cubic splitting of the thermal electrons is larger than its value at $k_F$ by the same factor. Higher orders act in two opposite ways. Those in $\mathbf B$ lower the splitting at given $k$: with the same parabolic occupation, the full model gives a mean $[110]$ splitting of 0.15~meV, about 2.2 times the cubic value at $k_F$. Those in $E_0$ flatten the band and move the electrons to larger $k$: with the full band occupied at the same density and temperature, the mean is about 0.18~meV, 2.7 times the cubic value. In a parabolic band the cubic splitting varies as $E^{3/2}$. An electron with energy $E_F+k_BT$ has a splitting larger by a factor $(1+1/1.09)^{3/2}\simeq2.7$.

For a mobility $\mu=3000$~cm$^2$/Vs, the momentum relaxation time is $\tau=\mu m/e=0.22$~ps, with $m$ the conduction mass. The corresponding energy is $\hbar/\tau=3.0$~meV. The level broadening is larger than this when small-angle scattering dominates, as it can with ionized donors, because such scattering limits the lifetime of a state but changes the momentum little. The $[110]$ splitting at $k_F$ is only 2.3\% of $\hbar/\tau$, so the two levels are not resolved. The same ratio, $\Delta E\,\tau/\hbar=0.023$, is the angle in radians through which a spin perpendicular to $\mathbf B$ precesses during $\tau$.

\subsection{Shear strain and the real material}

Shear adds a tensor $\varepsilon_{ij}$ that transforms like $k_ik_j$. Writing $k_xk_y^2=(k_xk_y)k_y$ in (\ref{eq:HD}) and replacing the bracket by $\varepsilon_{xy}$ gives an allowed field
\begin{equation}
\mathbf B_\varepsilon=C\varepsilon_{xy}(k_y,-k_x,0),
\end{equation}
with a material coefficient $C$. It is linear in $k$ and nonzero along $[100]$. In the model, with the same homogeneous strain applied to every bond vector, no additional shift between the two sublattices, and hoppings varying as the inverse square of bond length, $\varepsilon_{xy}=0.1\%$ produces a splitting of 0.33~meV along $[100]$ at the same $k_F$. That is about five times the unstrained $[110]$ value. The number depends on the assumed scaling: hoppings varying as the inverse cube of bond length give 0.44~meV.

The parameters are not a fit to GaAs, and the model does not reproduce that material. The gap is close to the real room-temperature value of about 1.4~eV. The mass is about twice the real one, roughly $0.07\,m_0$, and $|\gamma|$ is low: values used for GaAs range roughly from 5 to 30~eV\,\AA$^3$. With $|\gamma|$ ten times larger and $k_F$ unchanged, the $[110]$ splitting would be 0.7~meV. With the lighter mass and the same mobility, $\hbar/\tau$ would be between 5 and 6~meV, still the larger energy. Real devices may also break the assumption of an unstrained bulk crystal; in this model a shear strain $\varepsilon_{xy}$ of 0.1\% is enough to hide the zero along $[100]$, while the zero along $[001]$ survives. The kind of strain matters: a biaxial strain of 0.1\% in the $xy$ plane, which has diagonal components only, splits the $[100]$ states in this model by only about 0.0003~meV. Interfaces, gate fields and many-electron corrections are not included in these numbers. Most of the model values appear in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
Td operations: 24
Td spin invariants at order 1, 3, 5: 0 1 2
Cubic spin invariants with inversion added: 0
Cubic spin-free Td invariants: 1
Allowed field components [100], [111], [110]: 0 0 1
Angular mean of |kappa|^2/k^6: 0.114286
Maximum of |kappa|^2/k^6: 0.250000
Lattice constant: 0.565 nm
Anion s level: -8.5 eV
Cation s level: -2.5 eV
Anion p level: 1 eV
Cation p level: 3.5 eV
Hopping ss sigma: -1.55 eV
Hopping anion s, cation p sigma: 1.2 eV
Hopping cation s, anion p sigma: 2.6 eV
Hopping pp sigma: 3 eV
Hopping pp pi: -0.75 eV
Anion atomic spin-orbit splitting: 0.35 eV
Cation atomic spin-orbit splitting: 0.35 eV
Model gap at Gamma: 1.379 eV
Model valence spin-orbit splitting: 0.35 eV
Conduction mass / electron mass: 0.1291
gamma: -2.325 meV nm^3
|gamma| converted: 2.325 eV Angstrom^3
Relative gamma shift on halving k step: 3.1e-05
Power of k along [110]: 2.9994
Largest relative error, five directions: 2.5e-07
Smallest spin-direction cosine: 1.000000
Largest [100]/[111] splitting, k to 1/nm: 2.7e-15 eV
[110] splitting without spin-orbit, k=0.3/nm: 2.2e-16 eV
[110] splitting with inversion, k=0.3/nm: 2.9e-15 eV
Sign of gamma in inverted crystal: 1
Electron density: 1.0e+18 cm^-3
Fermi wave number: 0.3094 nm^-1
Cubic-law splitting [110] at kF: 0.06885 meV
Full-model splitting [110] at kF: 0.06679 meV
Full/cubic splitting - 1: -2.989 %
Angular rms cubic splitting at kF: 0.04655 meV
Parabolic Fermi energy: 28.25 meV
Full-model band energy [110] at kF: 27.46 meV
Band energy [111] minus [100] at kF: -0.2397 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Fermi energy / kT: 1.093
Mobility: 3000 cm^2/Vs
Momentum relaxation time: 0.2201 ps
Scattering broadening hbar/tau: 2.99 meV
[110] splitting / scattering broadening: 0.02303
Shear strain eps_xy: 0.1 %
Shear-induced splitting [100] at kF: 0.3276 meV
Power of k for shear splitting [100]: 0.9997
\end{verbatim}
